# Interface dipoles behind two Schottky barriers of NiSi2 on Si(111): a program that tests the result

```python
"""Dipole difference between type-A and type-B NiSi2/Si(111) interfaces.

Result under test: dp_z = -eps0 * cell_area * (Phi_B - Phi_A) / e, where
Phi is the n-type barrier, z points from silicide to silicon, and dp_z is the
net dipole of B minus that of A per 1x1 surface cell. Also tested: properties
of the separated halves cannot distinguish A from B; contacts across the
interface can. The lattice model has one orbital per atom and is generic: it
is not an electronic-structure calculation of the silicide.
Barriers are in eV; printed lengths are in nm.
"""
from collections import Counter
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

e, eps0, hbar = const.e, const.epsilon_0, const.hbar
debye = 1e-21 / const.c
barrier_A, barrier_B = 0.65, 0.79
a = 0.5431
step = barrier_B - barrier_A
area = np.sqrt(3) * a**2 / 4
bond = np.sqrt(3) * a / 4
dipole = -eps0 * area * 1e-18 * step

# Planar lattice vectors of the (111) cell, in units of the cubic constant.
plane1 = np.array([1, -1, 0]) / 2
plane2 = np.array([0, 1, -1]) / 2
assert abs(np.linalg.norm(np.cross(plane1, plane2)) * a**2 - area) < 1e-12


def coulomb_energy_step(radius_cells):
    """Electron energy above minus below a disc of finite dipoles, in eV."""
    m = int(1.2 * radius_cells) + 2
    i, j = np.meshgrid(np.arange(-m, m + 1), np.arange(-m, m + 1))
    length = a / np.sqrt(2)
    rho2 = length**2 * (i**2 + j**2 + i * j)
    rho2 = rho2[rho2 < (radius_cells * length)**2]
    charge = dipole / (bond * 1e-9)
    height = 5 * length

    def potential(z):
        upper = 1 / np.sqrt(rho2 + (z - bond / 2)**2)
        lower = 1 / np.sqrt(rho2 + (z + bond / 2)**2)
        return charge * np.sum(upper - lower) / (4 * np.pi * eps0 * 1e-9)
    return -(potential(height) - potential(-height))


# The finite-disc error is proportional to 1/radius and is extrapolated away.
sum_small, sum_large = coulomb_energy_step(150), coulomb_energy_step(300)
lattice_step = 2 * sum_large - sum_small
assert abs(lattice_step - step) < 1e-3 * step


def structure(kind, n_metal, n_semi):
    """Atoms of a sevenfold interface and their distances to all images."""
    normal = np.ones(3) / np.sqrt(3)
    b = np.array([1, 1, -1]) / 4
    c = np.array([1, 1, 1]) / 4
    lift = np.array([1, 1, 0]) / 2
    metal = np.array([-m * b - n * lift
                      for n in range(n_metal) for m in range(3)])
    semi = np.array([c + m * b + n * lift
                     for n in range(n_semi) for m in range(2)])
    if kind == "B":
        semi = 2 * np.outer(semi @ normal, normal) - semi
    atoms = np.vstack([metal, semi])
    cells = np.array([(i, j) for i in range(-4, 5) for j in range(-4, 5)])
    shifts = cells[:, :1] * plane1 + cells[:, 1:] * plane2
    delta = (atoms[None, None, :, :] - atoms[None, :, None, :]
             + shifts[:, None, None, :])
    return cells, a * np.linalg.norm(delta, axis=-1), len(metal)


contacts, metal_coordination = {}, {}
for kind in "AB":
    cells, dist, nm = structure(kind, 2, 2)
    across = dist[:, :nm, nm:]
    contacts[kind] = Counter(np.round(across[across < 0.5], 5))
    near = (dist > 0.01) & (dist < 1.01 * bond)
    metal_coordination[kind] = int(near[:, 1, :].sum())
    assert near[:, 0, :].sum() == 4
assert metal_coordination["A"] == metal_coordination["B"] == 7
differing = [d for d in set(contacts["A"]) | set(contacts["B"])
             if contacts["A"][d] != contacts["B"][d]]
first_difference = min(differing)
assert abs(first_difference - 5 * a / (4 * np.sqrt(3))) < 2e-5

# Generic lattice model: energies in eV, Fermi level at zero.
hop_bond, hop_decay, half_gap, smearing = -1.5, 0.08, 0.6, 0.1


def hamiltonian(kind, n_metal, n_semi, mesh, reach):
    """Bloch matrices; reach is the longest contact across the interface."""
    cells, dist, nm = structure(kind, n_metal, n_semi)
    size = dist.shape[1]
    is_metal = np.arange(size) < nm
    same_side = is_metal[:, None] == is_metal[None, :]
    limit = np.where(same_side, 0.30, reach)
    hop = np.where((dist > 0.01) & (dist < limit),
                   hop_bond * np.exp(-(dist - bond) / hop_decay), 0)
    # One member of each pair k, -k is enough for these real hoppings.
    k = np.array([((i + .5) / mesh, (j + .5) / mesh)
                  for i in range(mesh // 2) for j in range(mesh)])
    H = np.zeros((len(k), size, size), complex)
    for cell, matrix in zip(cells, hop):
        if np.any(matrix):
            H += np.exp(2j * np.pi * (k @ cell))[:, None, None] * matrix
    onsite = np.r_[np.tile([0, -1, 0], n_metal),
                   np.tile([half_gap, -half_gap], n_semi)]
    H[:, np.arange(size), np.arange(size)] += onsite
    return H, nm


def populations(*args):
    H, nm = hamiltonian(*args)
    energy, vec = np.linalg.eigh(H)
    occupation = 2 * expit(-energy / smearing)
    return np.einsum("kin,kn->ki", abs(vec)**2, occupation), nm


H, nm = hamiltonian("A", 8, 8, 16, 0.2)
metal_bands = np.linalg.eigvalsh(H[:, :nm, :nm])
semi_bands = np.linalg.eigvalsh(H[:, nm:, nm:])
assert np.any((metal_bands.min(0) < 0) & (metal_bands.max(0) > 0))
model_gap = 2 * abs(semi_bands).min()
assert model_gap > 2 * half_gap - 1e-8

# No contact, one bond, all contacts below the first differing distance.
reaches = [0.20, 0.24, 0.386]
largest_null = []
for reach in reaches:
    pop_A, _ = populations("A", 8, 8, 16, reach)
    pop_B, _ = populations("B", 8, 8, 16, reach)
    largest_null.append(abs(pop_A - pop_B).max())
    assert largest_null[-1] < 1e-9


def semi_electron_difference(n_metal, n_semi, mesh):
    total = {}
    for kind in "AB":
        pop, nm = populations(kind, n_metal, n_semi, mesh, 0.46)
        total[kind] = pop[:, nm:].sum(1).mean()
    return total["B"] - total["A"]


moved = semi_electron_difference(8, 8, 16)
moved_fine = semi_electron_difference(12, 10, 24)
moved_shift = moved_fine - moved
assert abs(moved_fine) > 1e-6
assert abs(moved_fine) > 5 * abs(moved_shift)

# Gap-state screening with round parameters.
temperature = 300.0
kT = const.k * temperature / e
gap_states, layer, eps_layer = 2e14, 0.25, 2.0
schottky_mott, neutral_barrier = 0.90, 0.70


def slope(density):
    ratio = e * density * 1e4 * layer * 1e-9 / (eps_layer * eps0)
    return 1 / (1 + ratio)


def solved_barrier(density, bare_step):
    """Barrier from Fermi filling of gap states and their potential drop."""
    width = 6 / 6000
    energy = -3 + width * (np.arange(6000) + 0.5)

    def mismatch(phi):
        fermi = neutral_barrier - phi
        filled = expit(-(energy - fermi) / kT)
        missing = np.sum((energy < 0) - filled) * width
        sheet = e * density * 1e4 * missing
        drop = sheet * layer * 1e-9 / (eps_layer * eps0)
        return phi - schottky_mott - bare_step + drop
    return brentq(mismatch, -1, 2.5, xtol=1e-12)


S = slope(gap_states)
bare_step = step / S
reference = solved_barrier(gap_states, 0)
formula = S * schottky_mott + (1 - S) * neutral_barrier
assert abs(reference - formula) < 1e-6
assert abs(solved_barrier(gap_states, bare_step) - reference - step) < 1e-6
S_half = slope(gap_states / 2)
density_effect = (S_half - S) * (schottky_mott - neutral_barrier)
solved_effect = solved_barrier(gap_states / 2, 0) - reference
assert abs(density_effect - solved_effect) < 1e-6

# Neglected effects for rough typical silicon values.
donors, band_density, eps_r, mass_ratio = 1e16, 2.8e19, 11.7, 0.26
eps_s = eps_r * eps0
fermi_depth = kT * np.log(band_density / donors)
field, lowering, tunnel_shift = {}, {}, {}
E00 = hbar / 2 * np.sqrt(donors * 1e6 / (mass_ratio * const.m_e * eps_s))
for kind, phi in (("A", barrier_A), ("B", barrier_B)):
    V = phi - fermi_depth
    prefactor = 2 * e * donors * 1e6 / eps_s
    F = np.sqrt(prefactor * (V - kT * (1 - np.exp(-V / kT))))
    integral = quad(lambda v: 1 - np.exp(-v / kT), 0, V)[0]
    assert abs(F / np.sqrt(prefactor * integral) - 1) < 1e-7
    field[kind] = F
    lowering[kind] = np.sqrt(e * F / (4 * np.pi * eps_s))
    image = minimize_scalar(
        lambda x: e / (16 * np.pi * eps_s * x * 1e-9) + F * x * 1e-9,
        bounds=(0.1, 100), method="bounded", options={"xatol": 1e-8})
    assert abs(image.fun / lowering[kind] - 1) < 1e-6
    tunnel_shift[kind] = V * np.tanh(E00 / kT)**2
    depletion = np.sqrt(2 * eps_s * V / (e * donors * 1e6))
    wave = np.sqrt(2 * mass_ratio * const.m_e * e * V) / hbar

    def exponent(depth):
        """Boltzmann plus WKB exponent at a depth below the barrier top."""
        ratio = 1 - depth / V
        root = np.sqrt(ratio)
        # s = root + (1-root)*t**2 removes the square-root endpoint.
        span = 1 - root
        action = quad(lambda t: 2 * span * t * np.sqrt(
            span * t**2 * (2 * root + span * t**2)), 0, 1,
            epsabs=1e-14, epsrel=1e-11)[0]
        return -depth / kT + 2 * depletion * wave * action
    peak = minimize_scalar(exponent, bounds=(1e-7, 0.01), method="bounded",
                           options={"xatol": 1e-10})
    assert abs(peak.x / tunnel_shift[kind] - 1) < 0.02

image_difference = lowering["B"] - lowering["A"]
drop_difference = (field["B"] - field["A"]) * 0.5e-9
tunnel_difference = tunnel_shift["B"] - tunnel_shift["A"]
reading_error = 0.01
dipole_error = np.sqrt(2) * reading_error / step
patch = 0.01
current = ((1 - patch) * np.exp(-barrier_B / kT)
           + patch * np.exp(-barrier_A / kT))
patch_lowering = barrier_B + kT * np.log(current)

print(f"Given barrier, type A: {barrier_A:.2f} eV")
print(f"Given barrier, type B: {barrier_B:.2f} eV")
print(f"Barrier difference B-A: {step:.3f} eV")
print(f"Silicon cubic lattice constant: {a:.4f} nm")
print(f"Surface cell area: {area:.5f} nm^2")
print(f"Net dipole difference B-A along z: {dipole/e*1e9:.6f} e nm")
print(f"Same dipole difference: {dipole/debye:.5f} debye")
print(f"Energy step from Coulomb lattice sum: {lattice_step:.6f} eV")
print(f"Bond length: {bond:.4f} nm")
print(f"Dipole as electrons moved over one bond: {-dipole/(e*bond*1e-9):.5f} per cell")
print(f"Interface metal coordination, A and B: {metal_coordination['A']}, "
      f"{metal_coordination['B']}")
print(f"First differing contact distance: {first_difference:.4f} nm")
print(f"Contacts at that distance per cell, A and B: "
      f"{contacts['A'][first_difference]}, {contacts['B'][first_difference]}")
print(f"Lattice model: bond hopping {hop_bond:.2f} eV, "
      f"hopping decay length {hop_decay:.2f} nm")
print(f"Lattice model: gap {model_gap:.3f} eV, smearing {smearing:.2f} eV")
for reach, value in zip(reaches, largest_null):
    print(f"Largest A-B population change, reach {reach:.3f} nm: "
          f"{value:.1e} electrons")
print(f"Model electrons on gapped side, B-A, reach 0.460 nm: "
      f"{moved_fine:.6f} per cell")
print(f"Shift from thicker slabs and finer mesh: {moved_shift:.6f} per cell")
print(f"Gap-state density: {gap_states:.1e} eV^-1 cm^-2")
print(f"Gap-state layer: {layer:.2f} nm, relative permittivity {eps_layer:.1f}")
print(f"Model W-chi: {schottky_mott:.2f} eV; "
      f"neutral-level barrier: {neutral_barrier:.2f} eV")
print(f"Pinning slope S: {S:.4f}; barrier without bare step: {reference:.4f} eV")
print(f"Unscreened step needed: {bare_step:.4f} eV")
print(f"Unscreened dipole size needed: {abs(dipole)/S/debye:.4f} debye")
print(f"Slope with half the gap states: {S_half:.4f}")
print(f"Barrier change from halving gap states: {density_effect:.4f} eV")
print(f"Temperature: {temperature:.0f} K; donors: {donors:.1e} cm^-3")
print(f"Rough conduction-band density of states: {band_density:.1e} cm^-3")
print(f"Rough silicon permittivity: {eps_r:.1f}; mass ratio: {mass_ratio:.2f}")
print(f"Interface field, A and B: {field['A']*1e-8:.5f}, "
      f"{field['B']*1e-8:.5f} MV/cm")
print(f"Image lowering, A and B: {lowering['A']*1e3:.2f}, "
      f"{lowering['B']*1e3:.2f} meV")
print(f"Image-lowering difference B-A: {image_difference*1e3:.2f} meV")
print(f"Space-charge drop difference over 0.5 nm of silicon: {drop_difference*1e3:.2f} meV")
print(f"Tunnelling energy E00: {E00*1e3:.3f} meV; kT: {kT*1e3:.2f} meV")
print(f"Tunnelling peak depth, A and B: {tunnel_shift['A']*1e3:.3f}, "
      f"{tunnel_shift['B']*1e3:.3f} meV")
print(f"Tunnelling-depth difference B-A: {tunnel_difference*1e3:.3f} meV")
print(f"Assumed reading error per barrier: {reading_error:.2f} eV")
print(f"Resulting relative dipole error: {100*dipole_error:.1f} percent")
print(f"Type-A area in type-B contact: {100*patch:.0f} percent")
print(f"Apparent type-B barrier lowering, wide patches: {patch_lowering*1e3:.1f} meV")
print("every check passed")
```

Printed output:

```
Given barrier, type A: 0.65 eV
Given barrier, type B: 0.79 eV
Barrier difference B-A: 0.140 eV
Silicon cubic lattice constant: 0.5431 nm
Surface cell area: 0.12772 nm^2
Net dipole difference B-A along z: -0.000988 e nm
Same dipole difference: -0.04746 debye
Energy step from Coulomb lattice sum: 0.139998 eV
Bond length: 0.2352 nm
Dipole as electrons moved over one bond: 0.00420 per cell
Interface metal coordination, A and B: 7, 7
First differing contact distance: 0.3920 nm
Contacts at that distance per cell, A and B: 0, 1
Lattice model: bond hopping -1.50 eV, hopping decay length 0.08 nm
Lattice model: gap 1.200 eV, smearing 0.10 eV
Largest A-B population change, reach 0.200 nm: 6.0e-15 electrons
Largest A-B population change, reach 0.240 nm: 4.6e-15 electrons
Largest A-B population change, reach 0.386 nm: 6.9e-15 electrons
Model electrons on gapped side, B-A, reach 0.460 nm: 0.006382 per cell
Shift from thicker slabs and finer mesh: -0.000162 per cell
Gap-state density: 2.0e+14 eV^-1 cm^-2
Gap-state layer: 0.25 nm, relative permittivity 2.0
Model W-chi: 0.90 eV; neutral-level barrier: 0.70 eV
Pinning slope S: 0.1810; barrier without bare step: 0.7362 eV
Unscreened step needed: 0.7733 eV
Unscreened dipole size needed: 0.2622 debye
Slope with half the gap states: 0.3066
Barrier change from halving gap states: 0.0251 eV
Temperature: 300 K; donors: 1.0e+16 cm^-3
Rough conduction-band density of states: 2.8e+19 cm^-3
Rough silicon permittivity: 11.7; mass ratio: 0.26
Interface field, A and B: 0.03600, 0.04158 MV/cm
Image lowering, A and B: 21.05, 22.62 meV
Image-lowering difference B-A: 1.57 meV
Space-charge drop difference over 0.5 nm of silicon: 0.28 meV
Tunnelling energy E00: 1.065 meV; kT: 25.85 meV
Tunnelling peak depth, A and B: 0.753, 0.990 meV
Tunnelling-depth difference B-A: 0.237 meV
Assumed reading error per barrier: 0.01 eV
Resulting relative dipole error: 10.1 percent
Type-A area in type-B contact: 1 percent
Apparent type-B barrier lowering, wide patches: 30.4 meV
every check passed
```
